# Negative Effective Repulsion at a Defect with a Relaxing Lattice, part 2

A defect in the gate oxide of a transistor has one non-degenerate orbital that holds $n=0,1,2$ electrons, exchanged with the nearby silicon, whose chemical potential is $\mu$. The surrounding atoms move when $n$ changes, and this can outweigh the repulsion between two electrons. Energies are in eV, counted from the silicon conduction-band edge.

The orbital energy at $x=0$ is $\varepsilon$, and $U$ is the repulsion at a frozen lattice. The lattice coordinate $x$ has spring constant $k$, and each electron pulls it with force $\lambda$. The static energy is

$$
E(n,x)=\varepsilon n+\frac{U}{2}n(n-1)+\frac{k x^2}{2}-\lambda x n .
$$

Its minimum lies at

$$
x_n=\frac{\lambda n}{k}
$$

and has the value

$$
E(n)=\varepsilon n+\frac{U}{2}n(n-1)-\frac{\lambda^2n^2}{2k},
$$

so $E(0)=0$. The effective repulsion is

$$
\boxed{\,U_{\rm eff}=E(0)+E(2)-2E(1)=U-\frac{\lambda^2}{k}\,}
$$

If it is negative, one electron is never the ground state, and the defect changes from empty to doubly occupied at the pair level

$$
\mu_p=\frac{E(2)}{2}=\varepsilon+\frac U2-\frac{\lambda^2}{k},\qquad E(1)-\mu_p=-\frac{U_{\rm eff}}2 .
$$

The thermal level $\mu(n/n{+}1)$ equals $E(n+1)-E(n)$; vertical levels are taken at fixed $x$. The vibrational quantum $\hbar\omega$, with $\omega=\sqrt{k/M}$ and effective mass $M$, is the same for every $n$. Charges $q$ are in units of $e$, $\kappa_{\rm ox}$ and $\kappa_{\rm Si}$ are relative permittivities, and $d$ is the distance from the defect to the silicon.

The example is a model electron trap with $\varepsilon=1.9$ eV, $U=2.0$ eV, $\lambda=60$ eV/nm, $k=1200$ eV/nm$^2$ and $M=28$ atomic mass units. This gives $x_1=0.050$ nm, $x_2=0.100$ nm, $\lambda^2/k=3.0$ eV, $E(1)=0.4$ eV, $E(2)=-0.2$ eV, $U_{\rm eff}=-1.0$ eV, $\mu_p=-0.1$ eV and $\hbar\omega=0.042$ eV. A comparison case raises only $U$, to 4.0 eV.

### 12. Occupation at finite temperature

In equilibrium each charge state has a statistical weight. The singly occupied state counts twice, because its electron can have either spin. The vibrational factor is the same for all $n$, since the frequency is, and it cancels. With $E(0)=0$ the remaining weights are

$$
w_0=1,\qquad w_1=2e^{-(E(1)-\mu)/k_BT},\qquad w_2=e^{-(E(2)-2\mu)/k_BT}.
$$

At $\mu=\mu_p$ we have $w_2=1$ and $w_1=2e^{U_{\rm eff}/(2k_BT)}$. The singly occupied fraction is

$$
P_1=\frac{w_1}{w_0+w_1+w_2}=\frac{2e^{U_{\rm eff}/(2k_BT)}}{2+2e^{U_{\rm eff}/(2k_BT)}}
=\frac{1}{1+e^{-U_{\rm eff}/(2k_BT)}} .
$$

It is one half for $U_{\rm eff}=0$. It tends to one for a strong positive and to zero for a strong negative effective repulsion. At 300 K, where $k_BT=0.02585$ eV, the exponent in the example is $0.5/0.02585=19.3$, and $P_1=4\times10^{-9}$. In equilibrium practically no defect has an unpaired electron in this orbital.

For any other $\mu$ the ratio of $w_1$ to $w_0+w_2$ is smaller still. With $\delta=\mu-\mu_p$ the weights are $w_2=e^{2\delta/k_BT}$ and $w_1=2e^{U_{\rm eff}/(2k_BT)}e^{\delta/k_BT}$, so that

$$
\frac{w_1}{w_0+w_2}=\frac{e^{U_{\rm eff}/(2k_BT)}}{\cosh(\delta/k_BT)} .
$$

For strongly negative $U_{\rm eff}$ we may thus drop $w_1$ and find

$$
\langle n\rangle\simeq\frac{2w_2}{1+w_2}=\frac{2}{1+e^{-2(\mu-\mu_p)/k_BT}} .
$$

The 2 in the exponent shows that in equilibrium the occupation changes by two at this level. It does not say how the electrons arrive: capture one at a time through the short-lived singly occupied state, as in section 16, leads to the same formula. At 0.05 eV above the pair level the exponent is $-0.10/0.02585=-3.87$, and $\langle n\rangle=2/(1+0.021)=1.96$.

### 13. The barrier between one-electron sites

A negative $U_{\rm eff}$ means that two singly occupied sites can lower their energy by becoming one empty and one doubly occupied site. It does not say how fast they do so. Let the coordinates be $x$ at the site that loses its electron and $y$ at the site that gains it. Before the transfer the energy is

$$
E_{\rm b}=2\varepsilon+\tfrac12k(x^2+y^2)-\lambda(x+y),
$$

and after it

$$
E_{\rm a}=2\varepsilon+U+\tfrac12k(x^2+y^2)-2\lambda y .
$$

The electron can pass without a change of total energy where

$$
E_{\rm a}-E_{\rm b}=U+\lambda x-\lambda y=0,\qquad\text{so}\qquad y-x=\frac U\lambda .
$$

Both sites start at $x_1$. Put $x=x_1+u$ and $y=x_1+v$, which gives $E_{\rm b}=2E(1)+\tfrac12k(u^2+v^2)$ with the condition $v-u=U/\lambda$. Since

$$
u^2+v^2=\tfrac12(v-u)^2+\tfrac12(v+u)^2,
$$

the cost is lowest for $u=-v$. Then $v=U/(2\lambda)$, and the barrier is

$$
B=\frac k2\cdot2\left(\frac{U}{2\lambda}\right)^2=\frac{kU^2}{4\lambda^2}.
$$

The separation $y-x$ begins at zero and ends at $x_2-x_0=2\lambda/k$. The crossing lies between these values for $0<U<2\lambda^2/k$. The example has $B=2.0^2/(4\times3.0)=0.33$ eV, in agreement with a constrained numerical minimization. The frozen-lattice repulsion thus reappears as a barrier, even though the reaction releases 1.0 eV. The transfer also requires the electron to tunnel between the sites, which $B$ does not describe. $B$ is also a classical barrier. Since $\hbar\omega=0.042$ eV exceeds $k_BT$ at room temperature, the lattice partly tunnels through it: vibrational overlaps give an apparent activation energy of about 0.23 eV at 300 K and about 0.02 eV at 100 K.

If the singly occupied defect is neutral, the products carry opposite charges and attract each other. At a separation of 3.0 nm in the oxide this attraction is $-0.12$ eV. For any other charge $q$ of the singly occupied defect the product of the two charges goes from $q^2$ to $(q+1)(q-1)=q^2-1$, so the change of Coulomb energy is the same. It acts after the transfer, so it replaces $U$ by $2.0-0.12=1.88$ eV in the crossing condition and lowers the barrier to $1.88^2/12=0.29$ eV. This estimate uses the static permittivity 3.9. Part of it is slow ionic polarization, which cannot follow the electron at the crossing, so the value is good only to a few hundredths of an eV.

### 14. When the lattice is not a fixed spring

**A spring constant that depends on occupation.** Replace $k$ by $k(1+\beta n)$. Each relaxation energy is divided by its own factor, and

$$
U_{\rm eff}=U-\frac{2\lambda^2}{k(1+2\beta)}+\frac{\lambda^2}{k(1+\beta)} .
$$

For a hardening of 5 % per electron this is $2.0-6.0/1.10+3.0/1.05=-0.60$ eV. For a softening of 5 % it is $-1.51$ eV. A hardening of 15 % per electron brings $U_{\rm eff}$ to zero. These values leave out the change of zero-point energy. They also depend on where $\lambda$ and $k$ are defined. Here both refer to the empty-defect geometry, so the force per electron, $\lambda-\beta kx$, weakens as the lattice moves. If instead $\lambda$ and $k$ are fixed at the geometry of the singly occupied defect, with springs $k(1-\beta)$, $k$, $k(1+\beta)$ for $n=0,1,2$, then $U_{\rm eff}=U-\lambda^2/[k(1-\beta^2)]$. This is $-1.01$ eV for $\beta=\pm0.05$ and $-1.07$ eV for $\beta=0.15$, and it stays negative.

**A cubic elastic energy.** Let the elastic energy be $\tfrac12kx^2(1+cx/x_2)$, where $x_2$ is the harmonic displacement for two electrons. At $x_2$ the cubic part is then $c$ times the harmonic part. At the unshifted minima the cubic term adds $6.0c$ eV for $n=2$ and one eighth of this, $0.75c$ eV, for $n=1$. The first-order change of $U_{\rm eff}$ is $6.0c-2\times0.75c=4.5c$ eV, or $\pm0.45$ eV for $c=\pm0.1$. A cubic energy has no global minimum, and for $c<-1/6$ the doubly occupied state has no minimum at all. Relaxing to the nearest local minimum gives $-0.64$ eV for $c=0.1$ and $-1.63$ eV for $c=-0.1$. Both lie below the first-order values of $-0.55$ and $-1.45$ eV, since the minima also shift, and this lowers $E(2)$ more than $2E(1)$.

The sensitivity again belongs to parameters fixed at the empty-defect geometry. The result $-1.0$ eV is then a difference between larger energies, and the doubly occupied lattice, counted from $x_0$, stores $kx_2^2/2=6.0$ eV. Counted from $x_1$, the empty and the doubly occupied minima lie at equal and opposite displacements. A cubic term of the same size about $x_1$ cancels in first order and gives $-1.02$ eV for $c=\pm0.1$. Parameters taken at the singly occupied geometry therefore predict $U_{\rm eff}$ far better than those taken at the empty one.

### 15. The nearby silicon and the oxide field

**Image charge.** A charge $q$ in the oxide polarizes the silicon. Describe the potential in the oxide by $q$ and an image $q'$ behind the plane interface, and that in the silicon by a charge $q''$ at the defect. Continuity of the potential requires $(q+q')/\kappa_{\rm ox}=q''/\kappa_{\rm Si}$, and continuity of the normal displacement field requires $q-q'=q''$. Eliminating $q''$ gives

$$
q'=-rq,\qquad r=\frac{\kappa_{\rm Si}-\kappa_{\rm ox}}{\kappa_{\rm Si}+\kappa_{\rm ox}}=\frac{11.7-3.9}{11.7+3.9}=0.5 .
$$

At distance $z$ from the interface the attractive force is proportional to $rq^2/(2z)^2$. Integrating it from $d$ to infinity gives, for $q$ in units of $e$,

$$
W=-\frac{e^2}{4\pi\epsilon_0\kappa_{\rm ox}}\,\frac{rq^2}{4d}.
$$

The second difference of $q^2$ is 2, so $U_{\rm eff}$ changes by twice the value of $W$ at $q=1$. For $d=1.5$ nm this is $r$ times the attraction of two unit charges at $2d=3.0$ nm, or $-0.5\times0.123=-0.06$ eV. This treats the silicon as a dielectric without free carriers. Carriers screen further: about $6\times10^{17}$ electrons per cm$^3$, as for $\mu$ lying 0.1 eV below the band edge, give roughly $-0.08$ eV, and the metallic limit $r=1$ gives $-0.12$ eV. The gate electrode on the other side of the oxide is left out of these values. With a metal gate, dielectric silicon and $d=1.5$ nm, the change is about $-0.09$ eV for a 5 nm oxide, $-0.15$ eV for 3 nm and $-0.38$ eV for 2 nm.

**Oxide field.** A field of 5 MV/cm is 0.5 V/nm. Over 1.5 nm it shifts the orbital energy by 0.75 eV, up or down according to its direction. All thermal levels move together and $U_{\rm eff}$ stays the same. If the full electron charge also moves with $x$ along the field axis, the force per electron changes by 0.5 eV/nm. The electron is pushed against the field. When $x$ points against the field, $\lambda=60.5$ eV/nm, $\lambda^2/k=3.05$ eV, and $U_{\rm eff}$ falls by 0.05 eV; when $x$ points along it, $\lambda=59.5$ eV/nm and $U_{\rm eff}$ rises by 0.05 eV. The field thus decides whether the defect is empty or full far more than it alters the effective repulsion.

### 16. Is equilibrium reached?

Tunnelling to the silicon gives the level a width. Under a barrier $\Phi$ the electron amplitude decays as $e^{-\kappa z}$ with $\hbar^2\kappa^2/(2m^*)=\Phi$. For the rough values $\Phi=3.1$ eV and $m^*=0.5\,m_e$ this gives $\kappa=6.4$ nm$^{-1}$. With an assumed width of 1 eV at contact,

$$
\Gamma=(1\ \text{eV})\,e^{-2\kappa d}=5\times10^{-9}\ \text{eV}\qquad (d=1.5\ \text{nm}).
$$

This is negligible beside $|U_{\rm eff}|$ and $k_BT$, which justifies treating the site as isolated in the energies. Tunnelling alone would still exchange an electron within $\hbar/\Gamma\approx10^{-7}$ s; the much longer times found below come mainly from the lattice barrier and the small supply of electrons.

For capture from the band edge, the curves of the empty and the singly occupied defect cross where $\varepsilon-\lambda x=0$. The elastic energy there is

$$
\frac k2\left(\frac\varepsilon\lambda\right)^2=\frac{1.9^2}{2\times3.0}\ \text{eV}=0.60\ \text{eV}.
$$

With $\mu$ at the pair level, 0.10 eV more is needed to find an electron at the band edge.

The golden rule gives the capture rate. Let $P_v$ be the thermal probability of the vibrational state $v$ of the empty defect, $S_{v'v}$ its overlap with state $v'$ of the singly occupied one, and $f$ the Fermi function. If the width does not depend on energy or on $x$, then

$$
R=\frac{2\Gamma}{\hbar}\sum_{v,v'}P_v\,|S_{v'v}|^2 f(\epsilon_{v'v}),\qquad
\epsilon_{v'v}=E(1)+(v'-v)\hbar\omega .
$$

The 2 counts the spins, $\epsilon_{v'v}$ is the electron energy required by energy conservation, and terms with $\epsilon_{v'v}<0$ are omitted because the silicon has no conduction states there. Capture from the valence band, whose edge lies about 1.1 eV lower, is left out as well: its crossing energy is $(1.9+1.1)^2/6.0=1.5$ eV, so it is far slower. Evaluated with computed overlaps and with $\mu$ at the pair level, $1/R$ is about $2\times10^5$ s at 300 K and $3\times10^2$ s at 400 K. These are orders of magnitude: moving the defect by 0.1 nm changes them by a factor $e^{1.28}\approx3.6$, and the contact width is a rough guess.

In this example, with $\mu$ at the pair level, the first capture alone therefore takes days at room temperature and zero field. Most captured electrons are emitted again before a second one arrives, so the equilibrium occupations of section 12 are reached more slowly still, in about $10^6$ s when the other steps are given rates of the same form. The time depends strongly on $\mu$: the same formula gives about $5\times10^3$ s for $\mu=0$ and $3\times10^2$ s for $\mu=0.1$ eV, values that correspond to degenerate silicon with roughly $2\times10^{19}$ and $2\times10^{20}$ electrons per cm$^3$. An empty defect remains empty only for times short beside the capture time at the actual chemical potential. A field that lowers $\varepsilon$ by 0.75 eV reduces the classical crossing energy to $1.15^2/6.0=0.22$ eV and, with $\mu$ held at $-0.1$ eV and the same $\Gamma$, shortens the capture time at 300 K to about 0.2 s. In a real device the field and $\mu$ are linked: 5 MV/cm in the oxide requires about $10^{13}$ charges per cm$^2$ in the silicon. A classical band-bending estimate, without subband quantization, then puts the surface $\mu$ near $+0.1$ eV for dopings up to $10^{18}$ cm$^{-3}$, and the same formula gives about $5\times10^{-4}$ s. With subband quantization at a (100) surface, $\mu$ lies near 0.25 eV and the lowest subband near 0.22 eV, which gives about $10^{-4}$ s. The higher electron energy and the tilted oxide barrier also raise $\Gamma$ about sevenfold, which gives about $2\times10^{-5}$ s.

### 17. The model beside a real oxide

A repulsion of a few eV and relaxation energies of the order of 1 eV are plausible for a compact defect in silicon dioxide, but $\lambda^2/k=3$ eV represents strong relaxation. The displacement $x_2=0.10$ nm is large beside a silicon–oxygen bond length of roughly 0.16 nm. A real defect may then break or form bonds, and a single harmonic coordinate with a fixed spring constant is the assumption most likely to fail. With $\lambda$ and $k$ fixed at the empty-defect geometry, the modest changes in section 14 already move $U_{\rm eff}$ by about 0.4 to 0.6 eV. This is more than the field does, and more than the image charges do unless the defect lies within about half a nanometre of a metal gate or about 0.3 nm of accumulated silicon. With the parameters fixed at the singly occupied geometry the same changes move it by only about 0.02 eV. In an amorphous oxide the parameters also vary from site to site, so there is a spread of levels instead of one sharp step. For the values used here the negative sign survives each of these changes taken singly, but, with the parameters fixed at the empty-defect geometry, not a hardening above 15 % per electron or a cubic hardening with $c$ above about 0.45. For a particular defect, the sign has to be established from its own relaxed total energies. The numerical output lists the values used in the example.

## Values computed for the example and the checks

```
orbital energy eps above Si band edge: 1.90 eV
frozen-lattice repulsion U: 2.00 eV
coupling lambda: 60.0 eV/nm
spring constant k: 1200 eV/nm^2
effective mass: 28 u
temperature: 300 K
thermal energy kB*T: 0.02585 eV
displacement x1: 0.0500 nm
displacement x2: 0.1000 nm
lambda^2/k: 3.0000 eV
one-electron relaxation energy: 1.5000 eV
U_eff from formula: -1.0000 eV
U_eff from minimization: -1.0000 eV
U_eff from quantum diagonalization: -1.0000 eV
relaxed energy E(1): 0.4000 eV
relaxed energy E(2): -0.2000 eV
thermal level 0/1: 0.4000 eV
thermal level 1/2: -0.6000 eV
pair level: -0.1000 eV
vertical: add first electron at x0: 1.9000 eV
vertical: remove it at x1: -1.1000 eV
vertical: add second electron at x1: 0.9000 eV
vertical: remove it at x2: -2.1000 eV
comparison case U: 4.0 eV
its n=1 window in mu: 1.001 eV
vibrational quantum: 0.0423 eV
lattice energy after vertical capture: 1.5000 eV
n=1 fraction at pair level, 300 K: 3.98e-09
offset of mu above pair level: 0.05 eV
mean occupation at that offset: 1.9591
disproportionation barrier: 0.3333 eV
spring change per electron: 5 %
U_eff with spring hardening: -0.597 eV
U_eff with spring softening: -1.509 eV
hardening per electron for U_eff=0: 15.1 %
cubic part of elastic energy at x2: 10 %
U_eff with cubic hardening: -0.640 eV
U_eff with cubic softening: -1.629 eV
distance to silicon: 1.5 nm
relative permittivity SiO2 (rough): 3.9
relative permittivity Si (rough): 11.7
image-charge change of U_eff: -0.062 eV
oxide field: 5.0 MV/cm
size of level shift by field: 0.750 eV
field change of U_eff: -0.050 eV
separation of two charged sites: 3.0 nm
their attraction: -0.123 eV
Si-SiO2 electron barrier (rough): 3.1 eV
tunnelling mass (rough): 0.5 m_e
level width at contact (rough): 1.0 eV
amplitude decay constant: 6.38 1/nm
tunnelling width of level: 4.9e-09 eV
classical capture barrier from band edge: 0.602 eV
first-capture time, 300 K: 2e+05 s
first-capture time, 400 K: 3e+02 s
```
